Tiling theorem and the number of nodal pockets

Statement

In atomic units, let H = −½Σᵢ∇ᵢ² + V(R) act on N↑ spin-up and N↓ spin-down electrons. The point R collects all positions and ranges over the whole configuration space. The potential V is real, local (multiplicative) and bounded apart from Coulomb singularities. It is invariant under the group G of the |G| = N↑!N↓! permutations among electrons of like spin. A fermion state obeys Ψ(PR) = sgn(P)Ψ(R) for every P in G. Its node is the set where Ψ = 0, and a nodal pocket is a connected component of the set where Ψ ≠ 0.

Let Ψ be a real, normalised fermion ground state of energy E₀, and let Ω be one of its pockets. Then:

(a) Every pocket is an image PΩ with P in G, so the copies of Ω fill configuration space apart from the node.

(b) In every pocket the lowest eigenvalue of H, with zero boundary values, is E₀.

(c) If K is the subgroup of G that maps Ω onto itself, the number of pockets is

n = |G|/|K|,   (1)

and each pocket carries the probability 1/n.

For the Kohn–Sham determinant of the nitrogen atom specified next, n = 4.

The nitrogen determinant

In the spin-polarised local density approximation (LDA), with the densities frozen at their self-consistent values, each electron moves in a local potential that depends on its spin. H is the sum of these one-electron Hamiltonians. We take as premises that both potentials are spherical and that the lowest levels, which are the occupied ones, are 1s, 2s and the three 2p orbitals for spin up, and 1s and 2s for spin down. With electrons 1 to 5 up and electrons 6 and 7 down,

Ψ ∝ D↑(1, …, 5) D↓(6, 7).

Each determinant is a ground state for its own spin, and the product is a ground state of H. The theorem therefore applies to the product and to each factor.

Write the real spin-up orbitals as φ₁(r), φ₂(r) and the three components of f(r)ê, where r is the radius and ê the radial unit vector. As the lowest radial states of their angular momenta, φ₁ is positive everywhere and f is positive for r > 0, with f(0) = 0. Put g = φ₂/φ₁ and u = f/φ₁. Taking the factor φ₁(rᵢ) out of each row gives

D↑ = d Πᵢφ₁(rᵢ),   d = det[1, g(rᵢ), u(rᵢ)êᵢ],   (2)

where the bracket shows the five entries of row i. Since φ₂ is orthogonal to φ₁, the continuous function g is not constant. We can thus fix radii a, b > 0 such that g(b) differs from both g(0) and g(a).

A wrong attempt

The following argument is wrong, and so is its answer.

W1. By (a), the pockets are the sets PΩ with P in G.

W2. No two electrons of like spin coincide in Ω, so different permutations send a point R of Ω to different points PR.

W3. Hence different permutations give different pockets, and every ground state has n = |G|, which is N! for N electrons of one spin.

W4. The nitrogen determinant has 5!·2! = 240 pockets, each of probability 0.00417. (Wrong.)

A second wrong version replaces the third line:

W3′. Even permutations keep the sign of Ψ and hence keep the pocket. Every ground state, that of nitrogen included, has one positive and one negative pocket, so n = 2. (Wrong.)

The symptom

A common rotation of the spin-up electrons leaves their radii unchanged and multiplies the last three columns in (2) by a matrix of determinant 1. So D↑ is constant during the rotation.

Consider a triangular bipyramid. Electrons 1, 2, 3 form an equilateral triangle in the equatorial plane at radius a, in anticlockwise order. Electrons 4 and 5 lie on the positive and negative z axis at radius b. Subtract g(a) times the first column from the second. The determinant then factors into a 3 × 3 determinant (3√3/2)u(a)² and a 2 × 2 determinant 2[g(a) − g(b)]u(b):

d = 3√3 [g(a) − g(b)] u(a)² u(b) ≠ 0.   (3)

Hold electrons 6 and 7 at a point where D↓ ≠ 0, and rotate the bipyramid about z through one third of a turn. Ψ keeps its nonzero value, and the path ends at a cyclic permutation of electrons 1, 2, 3. Two points that W3 assigns to different pockets are joined without crossing the node.

For W3′, exchange 1 with 2 and also 6 with 7. This permutation is even and leaves Ψ unchanged, but it reverses D↓. Every path between the two points passes through D↓ = 0. Two points that W3′ assigns to one pocket are separated by the node.

The faulty line

W1 and W2 are true, and the fault lies in W3: distinct points can belong to the same pocket. W3 assumes that K contains the identity alone, while W3′ assumes that K contains all even permutations. Antisymmetry excludes the odd permutations from K, because Ψ has one sign in Ω. An even permutation belongs to K if and only if a path joins R to PR without meeting the node, and this has to be established for the state at hand.

The mended derivation

Energy. Ψ vanishes on the boundary of any pocket Ω. Multiplying HΨ = E₀Ψ by Ψ and integrating by parts gives

∫_Ω (½|∇Ψ|² + VΨ²) dR = E₀ ∫_Ω Ψ² dR.   (4)

Within Ω, Ψ is an eigenfunction of one sign with zero boundary values. By the Perron–Frobenius theorem for a local potential in a connected region, the lowest such eigenfunction also has one sign. The two cannot be orthogonal, so their eigenvalues agree. This proves (b).

Tiling. A permutation is a continuous, invertible map that preserves the node, so it maps pockets onto pockets. Define Φ = Ψ on the union of all PΩ, and Φ = 0 elsewhere. The union is invariant under G, so Φ is antisymmetric. It is continuous, and by (4) its energy expectation value is E₀. By the variational principle, a fermion state that attains this minimum is an eigenfunction of H.

If a pocket lay outside the union, Φ would vanish on an open set. The unique continuation theorem, which holds for the stated potentials on a connected space, would then force Φ to vanish everywhere. This contradicts Φ = Ψ in Ω and proves (a).

Counting. The images PΩ and P′Ω coincide if and only if P⁻¹P′ lies in K. Each pocket therefore occurs |K| times among the |G| images, which gives (1). Permutations preserve volume and Ψ², so all pockets have equal probability. This proves (c). The subgroup that keeps PΩ is PKP⁻¹, so the subgroups of all pockets are isomorphic.

Nitrogen. For D↓ the group consists of the identity and one odd exchange. K is then trivial, and D↓ has two pockets.

For D↑, call the subgroup K↑. It lies in the group A₅ of the 60 even permutations of five electrons. Every rotation can be reached continuously from the identity, so a rotation that permutes the positions of a configuration with d ≠ 0 supplies a permutation that keeps its pocket. The bipyramid (3) has six such rotations, and K↑ thus has a subgroup of order 6.

Now put electron 1 at the nucleus and electrons 2 to 5 at radius b along (1, 1, 1), (1, −1, −1), (−1, 1, −1) and (−1, −1, 1). Subtracting g(b) times the first column from the second and expanding along the second gives

d = [16/(3√3)] [g(0) − g(b)] u(b)³ ≠ 0.   (5)

The 12 rotations of this tetrahedron give the group A₄ of even permutations of four electrons. By Lagrange's theorem |K↑| is a multiple of 12 that divides 60, so K↑ is either a copy of A₄ or all of A₅. But A₄ has no subgroup of order 6: having index two, it would contain every square, and hence all eight three-cycles. Therefore K↑ = A₅, and by (1) D↑ has two pockets.

The two determinants depend on separate coordinates, so each pocket of Ψ is the product of a pocket of D↑ and a pocket of D↓. Thus

|K| = 60,   n = 240/60 = 2 × 2 = 4.

The pockets are labelled by the signs of D↑ and D↓. Two have Ψ > 0 and two have Ψ < 0.

Size of the error

The last column below is the norm obtained by multiplying the probability of one true pocket by the claimed count.

Argument | Pockets | Claimed probability per pocket | Rebuilt norm
W3 (wrong) | 240 | 0.00417 | 60
W3′ (wrong) | 2 | 0.500 | 0.5
Equation (1) | 4 | 0.250 | 1

W3 overcounts the pockets by a factor of 60, and W3′ misses half of them. These factors hold for any radial orbitals that meet the premises. They carry over to any integral of a permutation-invariant function that is rebuilt from one pocket. They cancel in the ratio of the two integrals in (4), so the energy E₀ comes out right with either wrong count and cannot reveal the slip.